# Oxygen pressure and effective work function under charged-vacancy equilibrium

A calculation of the threshold voltage of a metal-gate transistor must decide whether the number of oxygen vacancies in the gate oxide is an input or an output. If the number is held fixed when the oxygen pressure of the anneal changes, the vacancy charge is fixed and the effective work function does not move. If the vacancies are in equilibrium with oxygen and with the gate, their number adjusts. For a tenfold rise of the equilibrium oxygen pressure from $10^{-24}$ Torr at 1300 K, the model film treated below then gives a shift of 56 meV, provided the vacancy profile survives cooling; at ordinary pressures the same film gives almost none.

When the equilibrium is strongly buffered, the shift is

$$\Phi(p_2)-\Phi(p_1)\simeq\frac{kT}{4}\ln\frac{p_2}{p_1}.$$

This is a limiting law. The two derivations below give it together with its correction, and so show when a calculation may use it.

## The system and its conventions

The oxide fills $0<x<t$, with the gate at $x=0$. Its permittivity is $\varepsilon$. At the anneal temperature $T$ a vacancy forms by

$$\mathrm{O_O}\rightleftharpoons \mathrm{V}^{2+}+2e^-(\text{gate})+\tfrac12\mathrm{O_2}.$$

The vacancies are mobile at $T$, dilute, and doubly charged. Each feels the average potential of the others (mean field). The gate metal itself does not change with pressure. During equilibration no electric field leaves the far side of the film. On cooling, the vacancies are assumed to be frozen in place, and $\varepsilon$ is taken as unchanged, so $T$ in the law is the temperature of the anneal and not that of use. The last section sizes what happens if the profile relaxes during cooling.

Let $n(x)$ be the number of vacancies per volume, $n_s$ the density of oxygen sites, $n_0=n(0)$ and $n_t=n(t)$. The positive charge lowers the oxide bands by an energy $\psi(x)\ge0$, measured from the gate plane, so $\psi(0)=0$.

The effective work function $\Phi$ is the depth of the gate Fermi level below the vacuum level, as inferred from the oxide bands at the far plane under flat-band conditions. Without vacancies it is $\Phi_0$.

The gas is ideal, so its chemical potential per molecule is

$$\mu=\mu^\circ(T)+kT\ln(p/p^\circ),$$

with $p^\circ$ any fixed reference pressure. Let $G_s$ be the free energy of forming one vacancy, apart from its mixing entropy and the term $\mu/2$. It is defined for unbent bands and with both electrons at the gate Fermi level.

## First derivation: local equilibrium and Poisson's equation

Put one vacancy at depth $x$. Its charge $+2e$ sits at electrostatic potential $\psi/e$ relative to the gate, which costs $2\psi(x)$. Dilute mixing contributes $kT\ln(n/n_s)$. In equilibrium the total cost of one more vacancy is zero:

$$G_s+\tfrac12\mu+2\psi(x)+kT\ln\frac{n(x)}{n_s}=0. \tag{1}$$

At the gate, $\psi=0$, hence

$$n_0=n_s\exp\!\left[-\frac{G_s+\mu/2}{kT}\right]\propto p^{-1/2},\qquad n(x)=n_0e^{-2\psi(x)/kT}. \tag{2}$$

With no field at the far side, the far band edge lies lower by $\psi(t)$, so $\Phi=\Phi_0-\psi(t)$. Write (1) at $x=t$ for two pressures and subtract. The constant $G_s$ cancels:

$$\tfrac12kT\ln\frac{p_2}{p_1}+2[\psi_2(t)-\psi_1(t)]+kT\ln\frac{n_t(p_2)}{n_t(p_1)}=0.$$

Since $\psi_2(t)-\psi_1(t)=-[\Phi(p_2)-\Phi(p_1)]$, division by two gives

$$\Phi(p_2)-\Phi(p_1)=\frac{kT}{4}\ln\frac{p_2}{p_1}+\frac{kT}{2}\ln\frac{n_t(p_2)}{n_t(p_1)}. \tag{3}$$

The factor $1/4$ is half a molecule divided by two electrons. The sign is positive because more oxygen means fewer positive charges and less lowering of the bands. The simple law needs a constant $n_t$, and Poisson's equation tells how constant it is.

The charge density is $2en$ and the potential is $\psi/e$, so $\psi''=-2e^2n/\varepsilon$. With $y=2\psi/kT$ and $b=4e^2/(\varepsilon kT)$ this becomes

$$y''=-b\,n_0e^{-y},\qquad y(0)=0,\qquad y'(t)=0. \tag{4}$$

Try $y(x)=y_t+2\ln\cos[s(t-x)]$, where $y_t=y(t)$. Differentiation gives

$$y'=2s\tan[s(t-x)],\qquad y''=-\frac{2s^2}{\cos^2[s(t-x)]}.$$

The right side of (4) is $-bn_0e^{-y_t}/\cos^2[s(t-x)]$. The two agree if $2s^2=bn_0e^{-y_t}=bn_t$. The trial function also has the required value and slope at $x=t$. These two data fix the solution of a second-order equation, so no other solution has this $y_t$.

Set $u=st$. The condition $y(0)=0$ gives $y_t=-2\ln\cos u$, with $0<u<\pi/2$ so that the cosine stays positive through the film. Therefore $n_t=n_0e^{-y_t}=n_0\cos^2u$. Inserting this in $2u^2=bn_tt^2$ gives

$$K\equiv bn_0t^2=\frac{2u^2}{\cos^2u}. \tag{5}$$

The right side rises steadily from zero to infinity, so each $K$ has one $u$. The lowering of the effective work function is

$$\Phi_0-\Phi=\tfrac12kT\,y_t=-kT\ln\cos u. \tag{6}$$

Now differentiate. From (5), $\ln K=\ln2+2\ln u-2\ln\cos u$, so

$$d\ln K=2\left(\frac1u+\tan u\right)du,\qquad dy_t=2\tan u\,du.$$

Their ratio is

$$\frac{dy_t}{d\ln K}=\frac{\tan u}{1/u+\tan u}=\frac{u\tan u}{1+u\tan u}.$$

By (2), $d\ln K=d\ln n_0=-\tfrac12d\ln p$, and $d\Phi=-\tfrac12kT\,dy_t$. The two minus signs cancel and the two halves multiply:

$$\boxed{\frac{d\Phi}{d\ln p}=\frac{kT}{4}\,\frac{u\tan u}{1+u\tan u}} \tag{7}$$

For $K\to\infty$, $u\to\pi/2$, the fraction tends to one, and the simple law follows.

## Second derivation: least free energy and a balance of pressures

This route starts from the whole film and does not assume a local equilibrium condition. By Gauss's law, with no field beyond the film, the electric displacement at $x$ has magnitude $D(x)=2e\int_x^tn(x')\,dx'$. The field energy per area is

$$W=\int_0^t\frac{D^2}{2\varepsilon}dx=\frac{2e^2}{\varepsilon}\int_0^t\!\!\int_0^t n(x')n(x'')\min(x',x'')\,dx'dx''.$$

The minimum appears because a pair at $x'$ and $x''$ contributes for those $x$ that are smaller than both. The free energy per area, with the oxygen released to the gas, is

$$F=\int_0^t n\left[G_s+\tfrac12\mu+kT\left(\ln\frac n{n_s}-1\right)\right]dx+W.$$

Vary $n(x)$. The mixing term gives $kT\ln(n/n_s)$, and the double integral gives two equal terms:

$$G_s+\tfrac12\mu+kT\ln\frac{n(x)}{n_s}+\frac{4e^2}{\varepsilon}\int_0^tn(x')\min(x,x')\,dx'=0. \tag{8}$$

This is a minimum: the second variation of the mixing term is positive, since $kT/n>0$, and $W$ is an integral of a square.

At flat band, the shift produced by frozen charge is its first moment measured from the gate. A sheet of $2en\,dx$ at depth $x$ makes a field $2en\,dx/\varepsilon$ between itself and the gate, hence an energy step $2e^2nx\,dx/\varepsilon$. Summing the sheets,

$$\Phi_0-\Phi=\frac{2e^2}{\varepsilon}\int_0^tx\,n(x)\,dx. \tag{9}$$

At $x=t$ the minimum in (8) is $x'$, so the last term is twice (9):

$$G_s+\tfrac12\mu+kT\ln\frac{n_t}{n_s}+2(\Phi_0-\Phi)=0.$$

Subtracting this equation at two pressures gives (3) again, now from the moment of the charge.

To find $n_t$, call the last term of (8) $2\psi(x)$. Its derivative gives $\psi'=(2e^2/\varepsilon)\int_x^tn\,dx'$, since $\min(x,x')$ grows with $x$ at unit rate only for $x'>x$. Hence $\psi''=-2e^2n/\varepsilon$. Differentiating (8) gives $kT\,n'=-2n\psi'$. Replace $n$ on the right by $-\varepsilon\psi''/(2e^2)$:

$$kT\,n'=\frac{\varepsilon}{e^2}\psi'\psi''=\frac{\varepsilon}{2e^2}\frac{d}{dx}(\psi')^2.$$

Integrate from $x$ to $t$, where $\psi'=0$:

$$kT\,[n(x)-n_t]=\frac{\varepsilon}{2e^2}[\psi'(x)]^2. \tag{10}$$

The left side is the excess pressure of the vacancy gas, and the right side is the electric stress that holds it against the gate. In terms of $y$, with $\psi'=kTy'/2$, this reads $y'^2=2b(n-n_t)$.

Since $n=n_te^{y_t-y}$, define an angle by $e^{(y_t-y)/2}=1/\cos\theta$. Then

$$y'=\sqrt{2bn_t}\,\tan\theta,\qquad y=y_t+2\ln\cos\theta,\qquad dy=-2\tan\theta\,d\theta.$$

The angle runs from $u$ at the gate to zero at the far plane. The thickness is therefore

$$t=\int_0^{y_t}\frac{dy}{y'}=\int_0^u\frac{2\,d\theta}{\sqrt{2bn_t}}=\frac{2u}{\sqrt{2bn_t}},\qquad n_t=\frac{2u^2}{bt^2}. \tag{11}$$

Here $u<\pi/2$, so $n_t$ stays below the ceiling

$$n_{\max}=\frac{\pi^2}{2bt^2}=\frac{\pi^2\varepsilon kT}{8e^2t^2}, \tag{12}$$

which contains no oxygen pressure. This is the buffer. Stronger reduction crowds charge near the gate, and the resulting band bending opposes new vacancies at the far plane.

For the slope, (11) gives $d\ln n_t=2\,du/u$ at fixed $t$ and $T$. At the gate $y=0$, so $y_t=-2\ln\cos u$ and $dy_t=2\tan u\,du$. Thus $d\ln n_t=dy_t/(u\tan u)$. Since $dy_t=-2\,d\Phi/kT$, the differential form of (3) is

$$d\Phi=\frac{kT}{4}d\ln p-\frac{d\Phi}{u\tan u}.$$

Collecting $d\Phi$ on the left gives (7).

## Strong and weak buffering

Near $u=\pi/2$, $\tan u\simeq1/\cos u$, so by (5) $u\tan u\simeq\sqrt{K/2}$. To leading order the slope is

$$\frac{d\Phi}{d\ln p}\simeq\frac{kT}{4}\left(1-\sqrt{\frac2K}\right).$$

Because $K\propto p^{-1/2}$, the missing fraction grows as $p^{1/4}$. The limit is approached slowly.

For small $K$, (5) gives $u^2\simeq K/2$. Then (6) and (7) become

$$\Phi_0-\Phi\simeq\frac{kT}{4}K,\qquad\frac{d\Phi}{d\ln p}\simeq\frac{kT}{8}K.$$

The few vacancies no longer control the potential, and $\Phi$ settles at $\Phi_0$. The slope is half of $kT/4$ when $u\tan u=1$, which corresponds to $K=3.48$.

The charge state matters as well. For vacancies of charge $ze$, the term $2\psi$ in (1) becomes $z\psi$. At fixed $n_t$ the coefficient is then $kT/(2z)$, so singly charged vacancies would give $kT/2$.

## A film of hafnium dioxide

Take rough typical values for a p-type metal on HfO₂: $t=4$ nm, relative permittivity 25, $n_s=55$ nm⁻³, $\Phi_0=5.0$ eV and $G_s=5.5$ eV. The anneal is at 1300 K, where $kT=0.11203$ eV. The pressures are $p_1=10^{-24}$ Torr and $p_2=10^{-23}$ Torr.

The oxygen potential follows from the ideal-gas partition function,

$$\mu=-kT\ln\left[\frac{kT}{p\lambda^3}\,\frac{3T}{2\theta_r}\,\frac1{1-e^{-\theta_v/T}}\right].$$

Here $\lambda$ is the thermal wavelength of the molecule, and $\theta_r$ and $\theta_v$ are its rotational and vibrational temperatures, from a bond length of 0.12 nm and a wavenumber of 1600 cm⁻¹. The 3 counts spin states, and the 2 reflects the identical nuclei. Energies are counted from the molecular ground state.

At $p_1$, $\mu/2=-4.950$ eV, so a vacancy at the gate plane costs $5.500-4.950=0.550$ eV. Equation (2) gives

$$n_0=55\,e^{-0.550/0.11203}=0.405\ \text{nm}^{-3}.$$

With $b=25.84$ nm, $K=25.84\times0.405\times4^2\simeq168$. Solving (5) numerically gives $u=1.416$. At $p_2$, $n_0$ is smaller by $\sqrt{10}$, and the same steps give $K=53.0$ and $u=1.313$.

Equation (6) gives lowerings of 0.209 and 0.153 eV, so $\Phi$ rises from 4.791 to 4.847 eV. The rise is 0.0561 eV, against $(kT/4)\ln10=0.0645$ eV: 87% of the ideal law. Equation (3) accounts for the gap. The far density falls from 0.00969 to 0.00834 nm⁻³, which contributes $-0.0084$ eV. While the gate-plane density falls by a factor of 3.2, the far density falls by 14%. Both far densities lie below the ceiling of 0.0119 nm⁻³, so the buffering is good but incomplete.

The field at the gate is $\psi'(0)/e=kTu\tan u/(et)=2.5$ MV/cm at $p_1$. By Gauss's law it corresponds to $1.75\times10^{13}$ vacancies per cm². This is a large field, roughly half the room-temperature breakdown field of HfO₂; the model does not address dielectric strength at 1300 K.

## What the pressure means

At $p_1$ and 1300 K the ideal gas would hold 0.007 molecules per cubic metre. Oxygen gas this thin cannot by itself supply or remove oxygen in a real anneal. The pressure is a label for a chemical potential, which must be set by a solid or by a reactive gas mixture, such as hydrogen with a trace of water vapour.

Silicon in contact with its oxide is a candidate. Take roughly $-9.4$ eV per O₂ for the oxidation energy. Give each bound oxygen atom three oscillators of quantum 0.05 eV, with vibrational free energy $3kT\ln(1-e^{-0.05\,\mathrm{eV}/kT})$, and neglect changes in the silicon vibrations. Equating the sum to $\mu$ gives about $2\times10^{-25}$ Torr, near the range of the example.

Since $K\propto p^{-1/2}$, the half-buffered point lies at $10^{-24}(167.7/3.48)^2=2.3\times10^{-21}$ Torr. At 1 Torr the lowering due to vacancies alone is about $5\times10^{-12}$ eV. There the conduction electrons, about $5\times10^{10}$ cm⁻³ for the affinity used below, outnumber the vacancy charge and give a net shift near $3\times10^{-10}$ eV of the opposite sign; either figure is negligible. The law therefore does not describe this film in equilibrium with ordinary oxygen. A rise of $\Phi$ as such a gas removes vacancies left by earlier processing would be a passage towards $\Phi_0$, governed by kinetics.

## What each derivation assumes

Both derivations use dilute mixing, mean-field electrostatics, a continuous charge profile and a single charge state. They differ in how the far side of the film enters.

The first reads $\Phi$ from the band edge at $x=t$. That reading needs zero field there, but the balance (1) holds locally whatever the field. The second reads $\Phi$ from the moment (9), which remains the flat-band shift of frozen charge even if a field was present during the anneal. Its energy $W$, however, was written for zero outside field.

Poisson's equation connects the readings. Integration by parts gives

$$\frac{2e^2}{\varepsilon}\int_0^txn\,dx=-\int_0^tx\psi''dx=\psi(t)-t\psi'(t).$$

They agree when $\psi'(t)=0$.

A silicon channel electrically connected to the gate breaks this condition. Let its work function be 4.6 eV at the anneal, and let 1.0 nm of SiO₂, relative permittivity 3.9, separate it from the HfO₂. If band bending inside the silicon is neglected, equal Fermi levels require

$$\psi(t)+\frac{25}{3.9}(1.0\ \text{nm})\,\psi'(t)=5.0-4.6=0.4\ \text{eV}.$$

Solving Poisson's equation numerically with this condition, at unchanged $n_0$, and using the moment gives a rise of 0.062 eV, or 96% of $(kT/4)\ln10$. This closeness does not show approach to the buffered limit, because $kT/4$ is not the limit for a connected channel: with ten times the gate-plane density at both pressures, the same calculation gives 119% of $(kT/4)\ln10$. That case illustrates the model only, since it puts 8 MV/cm at the gate and empties 7% of the sites there. The neglected band bending is not small either: silicon at 1300 K is nearly intrinsic, with a screening length of 2 to 3.5 nm for carrier densities of $10^{19}$ to $3\times10^{18}$ cm⁻³, and including it lowers the two figures to 94–95% and 109–112%.

The mean-field assumption is also strained. Two vacancies repel with energy $kT$ at 2.1 nm, while the mean spacing at the gate plane is $0.405^{-1/3}\simeq1.4$ nm. A correction can be estimated with the Debye–Hückel-plus-hole theory of a charged gas, applied locally. It changes the density dependence of the chemical potential and pressure, after which the thickness integral is repeated numerically. With the gate-plane density at $p_1$ held fixed, this estimate gives a rise of 0.052 eV, 81% of the ideal law. It is too crude to settle even the sign of the correction: it omits image charges in the gate, the film is only two repulsion lengths thick, and at $p_1$ more than half of the vacancies lie within 0.5 nm of the gate, a layer much thinner than the spacing between them.

Three other omissions are small for these numbers. If the electron level of the vacancy lies 4.2 eV below vacuum, the ratio of singly to doubly charged vacancies at the far plane is $2e^{-(4.791-4.2)/0.11203}\simeq0.01$, the factor 2 counting spin. Vacancies occupy 0.7% of the sites at the gate plane, so site blocking is slight. For an electron affinity of 2.5 eV and the free-electron mass, the conduction-electron density at the far plane is $3\times10^{11}$ cm⁻³, against about $10^{19}$ cm⁻³ for vacancies.

The formation energy matters more. Raising $G_s$ by 0.3 eV reduces the rise to 0.039 eV, 60% of the ideal law, because fewer vacancies form and the buffer weakens.

For a real HfO₂ stack, a loss of a few tenths of an electronvolt in the effective work function of a p-type metal after a hot anneal is a familiar size, and the model's 0.2 eV is comparable. This is not a test of the model, because the 0.2 eV depends on the chosen pressure and formation energy. The film is thicker than the roughly 2 nm common in scaled transistors. Halving $t$ at fixed $n_0$ divides $K$ by four, to 42 at $p_1$. This is below the 53 at which the local slope is 83% of $kT/4$, so the thinner film follows the law less closely. A short anneal may also end before equilibrium, and a reactive gate may change $\Phi_0$; neither effect is sized here.

The frozen profile is the most fragile assumption. Calculated migration barriers of the doubly charged vacancy in HfO₂ are of order 0.7 eV, and for barriers up to 1 eV a vacancy crosses 4 nm within milliseconds at 600 K. If the number of vacancies stays fixed on cooling but the profile relaxes down to a temperature $T_f$, the charge moves towards the gate and its moment (9) shrinks. The same mean-field equations then give a rise of 0.041 eV for $T_f=900$ K, 0.029 eV for 600 K and 0.015 eV for 300 K, in place of 0.056 eV. In the strongly buffered limit the sheet density scales as $p^{-1/4}$, and the coefficient becomes $kT_f/4$.

A calculation may thus use $kT/4$ as the coefficient when the vacancies equilibrate, their profile survives cooling, the far-side field vanishes and $K\gg1$ while the vacancies stay dilute. In thin films the last two conditions conflict: for a 2 nm film with the permittivity and temperature used here, reaching 95% of $kT/4$ needs $K\simeq730$, which would empty about 13% of the oxygen sites at the gate plane and put 10.6 MV/cm there. In the 4 nm film the same $K$ still needs 5.3 MV/cm, about the room-temperature breakdown field. At moderate $K$ it should use (7). If the vacancies do not exchange with the oxygen reservoir, their number is an input.
